# Mass maximum of an alloy under a growing and evaporating chromia scale: a numerical check

```python
# Result under test: a chromia scale that grows at the rate kd/x and evaporates
# at the constant rate ks has limiting thickness xL = kd/ks, and the specimen
# mass (alloy + scale) peaks at x = f*xL, f = oxygen mass fraction of Cr2O3.
# Symbols: x scale thickness (um), kd growth constant (um^2/h), ks evaporation
# rate (um/h), tau = kd/ks^2 (h), rho oxide density (g/cm^3), m growth exponent
# in the generalized growth rate k/x^m (m = 1 is parabolic growth).
# The mass is obtained from a gas-side ledger of atoms: oxygen taken from the
# gas minus CrO3 vapour carried away. The ledger does not use f.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from pyscf.data.elements import MASSES

mass_O, mass_Cr = MASSES[8], MASSES[24]
mass_oxide = 2 * mass_Cr + 3 * mass_O
f = 3 * mass_O / mass_oxide


def simulate(k, ks, m=1.0):
    """Integrate thickness and gas ledger; locate the mass maximum."""
    x_lim = (k / ks) ** (1 / m)
    tau = x_lim / ks
    x_start = 1e-4 * x_lim      # thin starting scale, its oxygen is counted

    def rates(t, state):
        grow = k / state[0] ** m
        vapour = 2 * ks                          # CrO3 molecules leaving
        oxygen_from_gas = 3 * grow + 1.5 * vapour
        return [grow - ks, oxygen_from_gas, vapour]

    run = solve_ivp(rates, (0, 12 * tau), [x_start, 3 * x_start, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    dense_output=True)
    assert run.success

    def gain(t):
        """Specimen mass change per area divided by oxide density (um)."""
        s = run.sol(t)
        return (mass_O * s[1] - (mass_Cr + 3 * mass_O) * s[2]) / mass_oxide

    best = minimize_scalar(lambda t: -gain(t), bounds=(0, tau),
                           method="bounded", options={"xatol": 1e-7 * tau})
    return {"x_lim": x_lim, "tau": tau, "t_peak": best.x,
            "x_peak": run.sol(best.x)[0], "gain": gain,
            "x": lambda t: run.sol(t)[0]}


# Closed forms against the ledger for several pairs of rate constants
u_zero = brentq(lambda u: u + (1 - f) * np.log(1 - u), f, 0.999)
for k_test, ks_test in [(0.3, 0.01), (0.3, 0.005), (2.0, 0.07)]:
    r = simulate(k_test, ks_test)
    tau, x_lim = r["tau"], r["x_lim"]
    assert abs(r["x_peak"] / x_lim - f) < 2e-4
    assert abs(r["t_peak"] / tau / (-f - np.log(1 - f)) - 1) < 1e-3
    peak_formula = x_lim * (f + (1 - f) * np.log(1 - f))
    assert abs(r["gain"](r["t_peak"]) / peak_formula - 1) < 1e-5
    t_back = brentq(r["gain"], r["t_peak"], 3 * tau)
    assert abs(r["x"](t_back) / x_lim - u_zero) < 1e-5
    assert abs(t_back / tau - (-u_zero - np.log(1 - u_zero))) < 1e-5
    final_slope = (r["gain"](12 * tau) - r["gain"](11 * tau)) / tau
    assert abs(final_slope / (-(1 - f) * ks_test) - 1) < 1e-4
    times = np.geomspace(1e-4 * tau, 10 * tau, 400)
    signs = np.sign(np.diff(r["gain"](times)))
    assert signs[0] > 0 and np.count_nonzero(np.diff(signs)) == 1
    assert np.all(np.diff(r["x"](times)) > 0)

# Other growth exponents: the peak moves to f**(1/m)
other_laws = {}
for m in (1.2, 2.0):
    r = simulate(0.3, 0.01, m)
    other_laws[m] = r["x_peak"] / r["x_lim"]
    assert abs(other_laws[m] - f ** (1 / m)) < 3e-4

# Worked example: illustrative values for a ferritic steel; this ks is at or
# above the high end of estimates for fast-flowing dry air
T, kd, ks, rho = 1273.0, 0.3, 0.01, 5.2
to_mg = 0.1 * rho                         # um of oxide -> mg/cm^2
ex = simulate(kd, ks)
t_peak, x_peak = ex["t_peak"], ex["x_peak"]
peak_gain = ex["gain"](t_peak)
t_back = brentq(ex["gain"], t_peak, 3 * ex["tau"])
t_low = brentq(lambda t: ex["gain"](t) - 0.99 * peak_gain, 0, t_peak)
t_high = brentq(lambda t: ex["gain"](t) - 0.99 * peak_gain, t_peak, t_back)

# Spallation of one percent of the area at the peak
spall_area = 0.01
spall_loss = spall_area * x_peak * to_mg

# Furnace ten kelvin too hot
E_grow, E_evap, dT = 2.6, 2.1, 10.0
kB = constants.k / constants.e
shift = (1 / T - 1 / (T + dT)) / kB
hot = simulate(kd * np.exp(E_grow * shift), ks * np.exp(E_evap * shift))
assert abs(hot["x_peak"] / hot["x_lim"] - f) < 2e-4
slow = simulate(kd, ks / 2)

# Chromium depletion at the alloy surface (half-space, fixed interface)
D_alloy, rho_alloy, w_Cr, sheet = 100.0, 7.7, 0.22, 1000.0
c_Cr = w_Cr * rho_alloy
nodes, weights = np.polynomial.legendre.leggauss(200)
theta = (nodes + 1) * np.pi / 4
weights = weights * np.pi / 4


def surface_drop(t):
    """Fall of Cr concentration at the alloy surface (g/cm^3)."""
    flux = (1 - f) * rho * kd / ex["x"](t * np.sin(theta) ** 2)
    integral = np.sum(weights * 2 * np.sqrt(t) * np.sin(theta) * flux)
    return integral / np.sqrt(np.pi * D_alloy)


early_drop = (1 - f) * rho * np.sqrt(np.pi * kd / (2 * D_alloy))
assert abs(surface_drop(0.3) / early_drop - 1) < 0.02
peak_drop = surface_drop(t_peak)
Cr_used = (1 - f) * to_mg * (x_peak + ks * t_peak)
Cr_share = Cr_used / (0.1 * c_Cr * sheet / 2)
diffusion_length = np.sqrt(D_alloy * t_peak)
assert diffusion_length < sheet / 2

print(f"atomic mass O, Cr: {mass_O:.3f}, {mass_Cr:.3f} u")
print(f"oxygen mass fraction f of Cr2O3: {f:.4f}")
print(f"temperature: {T:.0f} K")
print(f"growth constant kd: {kd:.2f} um^2/h")
print(f"evaporation rate ks: {ks:.3f} um/h")
print(f"oxide density: {rho:.1f} g/cm^3")
print(f"limiting thickness xL: {ex['x_lim']:.1f} um")
print(f"time scale tau: {ex['tau']:.0f} h")
print(f"thickness at mass peak (ledger): {x_peak:.2f} um")
print(f"peak thickness / xL (ledger): {x_peak / ex['x_lim']:.4f}")
print(f"time of mass peak: {t_peak:.0f} h")
print(f"t_peak / tau: {t_peak / ex['tau']:.4f}")
print(f"peak mass gain: {peak_gain * to_mg:.3f} mg/cm^2")
print(f"peak gain / (rho xL): {peak_gain / ex['x_lim']:.4f}")
print(f"oxide evaporated by the peak: {ks * t_peak:.2f} um")
print(f"growth rate kd/x at peak: {kd / x_peak:.4f} um/h")
print(f"net thickening rate at peak: {kd / x_peak - ks:.4f} um/h")
print(f"time of return to zero gain: {t_back:.0f} h")
print(f"thickness / xL at zero gain: {u_zero:.4f}")
print(f"final mass loss rate: {(1 - f) * ks * to_mg * 1000:.2f} ug/cm^2/h")
print(f"gain within 1% of peak from {t_low:.0f} to {t_high:.0f} h")
print(f"x/xL in that window: {ex['x'](t_low) / ex['x_lim']:.3f}"
      f" to {ex['x'](t_high) / ex['x_lim']:.3f}")
for m, share in other_laws.items():
    print(f"peak thickness / limit for growth k/x^{m:.1f}: {share:.3f}")
print(f"spalled area assumed: {100 * spall_area:.0f} %")
print(f"mass lost by that spall: {spall_loss:.3f} mg/cm^2")
print(f"spall loss / peak gain: {100 * spall_loss / peak_gain / to_mg:.1f} %")
print(f"activation energies growth, evaporation: {E_grow}, {E_evap} eV")
print(f"furnace error: {dT:.0f} K")
print(f"change of xL: {100 * (hot['x_lim'] / ex['x_lim'] - 1):+.1f} %")
print(f"change of t_peak: {100 * (hot['t_peak'] / t_peak - 1):+.1f} %")
print(f"ks halved: peak thickness {slow['x_peak']:.2f} um")
print(f"ks halved: peak time {slow['t_peak']:.0f} h")
print(f"alloy diffusivity of Cr: {D_alloy:.0f} um^2/h")
print(f"alloy density: {rho_alloy:.1f} g/cm^3")
print(f"alloy Cr content: {100 * w_Cr:.0f} wt%")
print(f"sheet thickness: {sheet / 1000:.1f} mm")
print(f"diffusion length at peak time: {diffusion_length:.0f} um")
print(f"surface Cr depletion, early limit: {100 * early_drop / c_Cr:.1f} %")
print(f"surface Cr depletion at peak time: {100 * peak_drop / c_Cr:.1f} %")
print(f"Cr consumed by the peak, per face: {Cr_used:.2f} mg/cm^2")
print(f"share of the sheet's Cr consumed: {100 * Cr_share:.1f} %")
print("verified")
```

Output:

```
atomic mass O, Cr: 15.999, 51.996 u
oxygen mass fraction f of Cr2O3: 0.3158
temperature: 1273 K
growth constant kd: 0.30 um^2/h
evaporation rate ks: 0.010 um/h
oxide density: 5.2 g/cm^3
limiting thickness xL: 30.0 um
time scale tau: 3000 h
thickness at mass peak (ledger): 9.47 um
peak thickness / xL (ledger): 0.3158
time of mass peak: 191 h
t_peak / tau: 0.0637
peak mass gain: 0.876 mg/cm^2
peak gain / (rho xL): 0.0561
oxide evaporated by the peak: 1.91 um
growth rate kd/x at peak: 0.0317 um/h
net thickening rate at peak: 0.0217 um/h
time of return to zero gain: 771 h
thickness / xL at zero gain: 0.5569
final mass loss rate: 3.56 ug/cm^2/h
gain within 1% of peak from 155 to 231 h
x/xL in that window: 0.288 to 0.343
peak thickness / limit for growth k/x^1.2: 0.383
peak thickness / limit for growth k/x^2.0: 0.562
spalled area assumed: 1 %
mass lost by that spall: 0.049 mg/cm^2
spall loss / peak gain: 5.6 %
activation energies growth, evaporation: 2.6, 2.1 eV
furnace error: 10 K
change of xL: +3.6 %
change of t_peak: -10.7 %
ks halved: peak thickness 18.95 um
ks halved: peak time 764 h
alloy diffusivity of Cr: 100 um^2/h
alloy density: 7.7 g/cm^3
alloy Cr content: 22 wt%
sheet thickness: 1.0 mm
diffusion length at peak time: 138 um
surface Cr depletion, early limit: 14.4 %
surface Cr depletion at peak time: 15.6 %
Cr consumed by the peak, per face: 4.05 mg/cm^2
share of the sheet's Cr consumed: 4.8 %
verified
```
